# Grain-Boundary Reflection and the Mayadas–Shatzkes Conductivity Ratio: verification in Python

```python
# Result under test: specular grain boundaries normal to the current reduce the
# conductivity of a free-electron metal by the factor
#   M(a) = 3 [1/3 - a/2 + a^2 - a^3 ln(1 + 1/a)],  a = 2 (l/D) R/(1-R).
# l: bulk mean free path, D: mean boundary spacing, R: true reflection
# probability at normal incidence and Fermi energy, mu: |cos| of the angle between
# velocity and current, rho: ratio R/(1-R) at a given mu (delta barrier: ~1/mu^2).
import numpy as np
from scipy.constants import hbar, m_e, e, k as k_B
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq


def ms_ratio(a):
    return 3 * (1 / 3 - a / 2 + a**2 - a**3 * np.log(1 + 1 / a))


def gauss_nodes(count, low=0.0, high=1.0):
    x, w = np.polynomial.legendre.leggauss(count)
    return low + (high - low) * (x + 1) / 2, w * (high - low) / 2


def schrodinger_rho(potential, left, right, k):
    """R/T from integrating psi'' = 2(V - k^2/2) psi leftwards (hbar = m = 1)."""
    def slope(x, y):
        return [y[1], (2 * potential(x) - k**2) * y[0]]
    start = np.array([1.0, 1j * k], dtype=complex)
    sol = solve_ivp(slope, (right, left), start, rtol=1e-9, atol=1e-11,
                    max_step=(right - left) / 60)
    psi, dpsi = sol.y[:, -1]
    return abs((psi - dpsi / (1j * k)) / 2)**2


def one_channel(lam, rho, gaps):
    """Ring of boundaries with given gaps, one direction, drive A = 1.
    Returns mean J/2A and the mean of J/2A at the boundaries."""
    n = len(gaps)
    R = rho / (1 + rho)
    T = 1 - R
    q = np.exp(-gaps / lam)
    q_prev = np.roll(q, 1)
    unit = np.eye(n)
    plus = q_prev[:, None] * np.roll(unit, 1, axis=0)
    minus = q[:, None] * np.roll(unit, -1, axis=0)
    c_plus, c_minus = 1 - q_prev, -(1 - q)
    matrix = np.block([[unit - T * plus, -R * minus],
                       [-R * plus, unit - T * minus]])
    rhs = np.concatenate([T * c_plus + R * c_minus, T * c_minus + R * c_plus])
    solution = np.linalg.solve(matrix, rhs)
    right_out, left_out = solution[:n], solution[n:]
    int_right = gaps + (right_out - 1) * lam * (1 - q)
    int_left = -gaps + (np.roll(left_out, -1) + 1) * lam * (1 - q)
    mean_J = np.sum(int_right - int_left) / np.sum(gaps) / 2
    at_planes = (right_out - (minus @ left_out + c_minus)) / 2
    return mean_J, np.mean(at_planes)


def kinetic_ratio(D_over_l, rho_of_mu, cells=80, angles=40):
    """Angle-resolved Boltzmann solution for equally spaced boundaries, with
    isotropic bulk scattering that conserves the local number of electrons."""
    mu, weight = gauss_nodes(angles)
    h = D_over_l / cells
    face = np.arange(cells + 1)[:, None]
    power = face - 1 - np.arange(cells)[None, :]
    unit = np.eye(cells)
    kernel = np.zeros((cells, cells))
    drive = np.zeros(cells)
    maps = []
    for c, w in zip(mu, weight):
        rho = rho_of_mu(c)
        keep = 1 - 2 * rho / (1 + rho)
        q = np.exp(-h / c)
        part = np.where(power >= 0, (1 - q) * q**np.maximum(power, 0), 0.0)
        first = keep * part[-1] / (1 - keep * q**cells)
        at_faces = part + q**face * first[None, :]
        leak = (1 - q) * c / h
        in_cells = unit * (1 - leak) + leak * at_faces[:-1]
        even = (in_cells - in_cells[::-1]) / 2
        kernel += w * even
        drive += w * c * even.sum(axis=1)
        maps.append(at_faces)
    local_shift = np.linalg.solve(unit - kernel, drive)
    current = np.zeros(cells + 1)
    for c, w, at_faces in zip(mu, weight, maps):
        f = at_faces @ (c + local_shift)
        current += w * c * (f + f[::-1])
    assert np.ptp(current) < 1e-7 * abs(current.mean())  # current is conserved
    return 1.5 * current.mean()


def rectangular_rho(mu, height, kw):
    """R/T of a rectangular barrier; height in Fermi energies, kw = k_F * width."""
    z = kw * np.sqrt(complex(mu**2 - height))
    return (height * kw / (2 * mu))**2 * (np.sinc(z / np.pi)**2).real


def film_with_surfaces(a, l_over_h):
    """Fermi-sphere average with fully diffuse film surfaces, thickness h."""
    mu, w_mu = gauss_nodes(80)
    phi, w_phi = gauss_nodes(80, 0, np.pi / 2)
    factor = (mu / (mu + a))[:, None]
    mu_z = np.sqrt(1 - mu**2)[:, None] * np.cos(phi)[None, :]
    x = 1 / (l_over_h * factor * mu_z)
    integrand = mu[:, None]**2 * factor * (1 - (1 - np.exp(-x)) / x)
    return 3 * (w_mu @ integrand @ w_phi) / (np.pi / 2)


def coherent_transmission(beta, phases):
    """Transmission of a row of delta barriers, one phase per gap."""
    barrier = np.array([[1 - 1j * beta, -1j * beta], [1j * beta, 1 + 1j * beta]])
    total = barrier
    for phi in phases:
        total = barrier @ np.diag([np.exp(1j * phi), np.exp(-1j * phi)]) @ total
    return 1 / abs(total[1, 1])**2


# ---- tests of the general result ----
# delta-barrier law, from a narrow Gaussian barrier of the same area
area, width = 0.4, 0.003
def narrow(x):
    return area * np.exp(-x**2 / (2 * width**2)) / (width * np.sqrt(2 * np.pi))
for k in (1.0, 0.5):
    numeric = schrodinger_rho(narrow, -8 * width, 8 * width, k)
    assert abs(numeric / (area / k)**2 - 1) < 0.02  # finite barrier width

# exact balance and channel factor for irregular spacings
rng = np.random.default_rng(1)
gaps = np.clip(rng.normal(1.0, 0.2, 200), 0.2, None)
gaps /= gaps.mean()
lam_test, rho_test = 50.0, 0.3
mean_J, plane_J = one_channel(lam_test, rho_test, gaps)
channel_formula = 1 / (1 + 2 * lam_test * rho_test)
assert abs(mean_J + 2 * lam_test * rho_test * plane_J - 1) < 1e-9
assert abs(mean_J / channel_formula - 1) < 0.02  # finite spacing and its spread

# full law against the Boltzmann solution, weak and strong reflection
kinetic_checks = []
for D_test, rho_F in ((0.02, 0.01), (0.01, 0.5)):
    a_test = 2 * rho_F / D_test
    solved = kinetic_ratio(D_test, lambda c: rho_F / c**2)
    assert abs(ms_ratio(a_test) / solved - 1) < 0.01  # finite D/l
    assert abs(ms_ratio(a_test / 2) / solved - 1) > 0.2  # factor 2 is needed
    kinetic_checks.append((a_test, solved, ms_ratio(a_test)))

# reflection that does not depend on angle obeys a different law
solved_flat = kinetic_ratio(0.02, lambda c: 0.02)
flat_law = quad(lambda c: 3 * c**2 / (1 + 2 * c), 0, 1)[0]
assert abs(solved_flat / flat_law - 1) < 0.01
assert abs(solved_flat / ms_ratio(2.0) - 1) > 0.05

# integral and limits
for a_test in (0.05, 0.5, 3.0, 20.0):
    direct = quad(lambda c: 3 * c**2 / (1 + a_test / c), 0, 1)[0]
    assert abs(direct - ms_ratio(a_test)) < 1e-9
assert abs(ms_ratio(1e-3) - (1 - 1.5e-3)) < 4e-6
assert abs(ms_ratio(100.0) / (3 / 400) - 1) < 0.01

# ---- worked example: free-electron copper film ----
density, bulk_res = 8.5e28, 1.7e-8      # m^-3, ohm m (rough typical values)
D, R, thickness, temperature = 40e-9, 0.15, 200e-9, 300.0
k_F = (3 * np.pi**2 * density)**(1 / 3)
v_F = hbar * k_F / m_e
E_F = m_e * v_F**2 / 2
tau = m_e / (density * e**2 * bulk_res)
l = v_F * tau
rho_F = R / (1 - R)
a = 2 * l / D * rho_F
M = ms_ratio(a)
terms = [1.0, -1.5 * a, 3 * a**2, -3 * a**3 * np.log(1 + 1 / a)]
a_single = a / 2
R_effective = 2 * R / (1 + R)
assert abs(l / D * R_effective / (1 - R_effective) - a) < 1e-12

# neglected effects
kinetic_delta = kinetic_ratio(D / l, lambda c: rho_F / c**2)
surfaces = film_with_surfaces(a, l / thickness)
assert abs(film_with_surfaces(1e-12, 1 / 50) - (1 - 3 / 400)) < 1e-5

wide_results = []
for barrier_width in (0.1e-9, 0.2e-9):
    kw = k_F * barrier_width
    height = brentq(lambda x: rectangular_rho(1.0, x, kw) - rho_F, 1e-6, 0.999)
    check = schrodinger_rho(lambda x: height / 2, 0.0, kw, 0.5)
    assert abs(check / rectangular_rho(0.5, height, kw) - 1) < 1e-5
    ratio = kinetic_ratio(D / l, lambda c: rectangular_rho(c, height, kw))
    wide_results.append((barrier_width, height * E_F / e, ratio))

beta = np.sqrt(rho_F)
grid = np.arange(48) * np.pi / 48
pair = np.mean([coherent_transmission(beta, [p]) for p in grid])
assert abs(pair - 1 / (1 + 2 * rho_F)) < 1e-9  # phase average of two boundaries
triple = np.mean([coherent_transmission(beta, [p, s]) for p in grid for s in grid])
triple_incoherent = 1 / (1 + 3 * rho_F)

t, w_t = gauss_nodes(200, -30, 30)
energy = 1 + t * k_B * temperature / E_F
thermal_weight = w_t * energy**1.5 / (4 * np.cosh(t / 2)**2)
M_thermal = thermal_weight @ ms_ratio(a / np.sqrt(energy)) / thermal_weight.sum()
M_heavy = ms_ratio(a * np.sqrt(1.3))
hot = 400.0 / temperature
M_hot = ms_ratio(a / hot)

uohm_cm = 1e8
print(f"Input electron density: {density*1e-6:.2e} cm^-3")
print(f"Input bulk resistivity: {bulk_res*uohm_cm:.2f} uohm cm")
print(f"Input spacing D: {D*1e9:.0f} nm; thickness: {thickness*1e9:.0f} nm")
print(f"Input reflection R: {R:.2f}; temperature: {temperature:.0f} K")
print(f"Fermi wave number: {k_F*1e-9:.2f} nm^-1")
print(f"Fermi velocity: {v_F:.3e} m/s")
print(f"Fermi energy: {E_F/e:.2f} eV")
print(f"Relaxation time: {tau*1e15:.2f} fs")
print(f"Mean free path l: {l*1e9:.2f} nm; l/D: {l/D:.4f}")
print(f"R/(1-R): {rho_F:.4f}")
print(f"a with factor 2: {a:.4f}")
print("Four terms of M:", " ".join(f"{x:.4f}" for x in terms))
print(f"Conductivity ratio M: {M:.4f}")
print(f"Film resistivity: {bulk_res/M*uohm_cm:.3f} uohm cm")
print(f"Bulk mobility: {e*tau/m_e*1e4:.2f} cm2/Vs")
print(f"Film mobility: {e*tau/m_e*M*1e4:.2f} cm2/Vs")
for c in (1.0, 0.5, 0.1):
    print(f"Uniform-current channel formula at mu = {c:.1f}: {c/(c+a):.4f}")
print(f"a without factor 2: {a_single:.4f}; M: {ms_ratio(a_single):.4f}")
print(f"Resistivity without factor 2: "
      f"{bulk_res/ms_ratio(a_single)*uohm_cm:.3f} uohm cm")
print(f"Effective R' for the quoted form: {R_effective:.4f}")
print(f"Small-a estimate 1-3a/2: {1-1.5*a:.4f}")
for a_test, solved, formula in kinetic_checks:
    print(f"Boltzmann test a = {a_test:.0f}: solved {solved:.5f}, M {formula:.5f}")
print(f"Angle-independent R, a = 2: solved {solved_flat:.4f}, "
      f"its law {flat_law:.4f}, M {ms_ratio(2.0):.4f}")
print(f"Irregular row, l mu/D = {lam_test:.0f}, R/T = {rho_test:.1f}: "
      f"solved {mean_J:.5f}, formula {channel_formula:.5f}")
print(f"Example, Boltzmann solution at true D/l: {kinetic_delta:.4f}")
print(f"Example, with diffuse film surfaces: {surfaces:.4f}")
for barrier_width, height_eV, ratio in wide_results:
    print(f"Barrier {barrier_width*1e9:.1f} nm wide, {height_eV:.2f} eV high: "
          f"Boltzmann ratio {ratio:.4f}")
print(f"Three boundaries, mu = 1, transmission: coherent {triple:.4f}, "
      f"incoherent {triple_incoherent:.4f}")
print(f"Phase spread 2 k_F s for s = 1 nm: {2*k_F*1e-9:.1f} rad")
print(f"kT/E_F: {k_B*temperature/E_F:.5f}; thermal change of M at fixed chemical potential: {M_thermal-M:.1e}")
print(f"M with mass 1.3 times larger along current (density, E_F, R, bulk resistivity fixed): {M_heavy:.4f}")
print(f"At 400 K: l {l/hot*1e9:.2f} nm, a {a/hot:.4f}, M {M_hot:.4f}")
print(f"At 400 K: bulk {bulk_res*hot*uohm_cm:.3f}, "
      f"film {bulk_res*hot/M_hot*uohm_cm:.3f} uohm cm")
print("no test failed")
```

Output:

```
Input electron density: 8.50e+22 cm^-3
Input bulk resistivity: 1.70 uohm cm
Input spacing D: 40 nm; thickness: 200 nm
Input reflection R: 0.15; temperature: 300 K
Fermi wave number: 13.60 nm^-1
Fermi velocity: 1.575e+06 m/s
Fermi energy: 7.05 eV
Relaxation time: 24.56 fs
Mean free path l: 38.67 nm; l/D: 0.9668
R/(1-R): 0.1765
a with factor 2: 0.3412
Four terms of M: 1.0000 -0.5118 0.3493 -0.1632
Conductivity ratio M: 0.6743
Film resistivity: 2.521 uohm cm
Bulk mobility: 43.19 cm2/Vs
Film mobility: 29.13 cm2/Vs
Uniform-current channel formula at mu = 1.0: 0.7456
Uniform-current channel formula at mu = 0.5: 0.5944
Uniform-current channel formula at mu = 0.1: 0.2266
a without factor 2: 0.1706; M: 0.8027
Resistivity without factor 2: 2.118 uohm cm
Effective R' for the quoted form: 0.2609
Small-a estimate 1-3a/2: 0.4882
Boltzmann test a = 1: solved 0.42056, M 0.42056
Boltzmann test a = 100: solved 0.00744, M 0.00744
Angle-independent R, a = 2: solved 0.4120, its law 0.4120, M 0.2688
Irregular row, l mu/D = 50, R/T = 0.3: solved 0.03231, formula 0.03226
Example, Boltzmann solution at true D/l: 0.6766
Example, with diffuse film surfaces: 0.6432
Barrier 0.1 nm wide, 4.81 eV high: Boltzmann ratio 0.6210
Barrier 0.2 nm wide, 3.99 eV high: Boltzmann ratio 0.4419
Three boundaries, mu = 1, transmission: coherent 0.6508, incoherent 0.6538
Phase spread 2 k_F s for s = 1 nm: 27.2 rad
kT/E_F: 0.00367; thermal change of M at fixed chemical potential: 4.3e-06
M with mass 1.3 times larger along current (density, E_F, R, bulk resistivity fixed): 0.6457
At 400 K: l 29.00 nm, a 0.2559, M 0.7326
At 400 K: bulk 2.267, film 3.094 uohm cm
no test failed
```
